# Landau heat capacity at a tricritical ferroelectric transition: verification in Python

```python
# RESULT UNDER TEST
# Landau free energy density (zero of energy: the paraelectric phase)
#   g = (a/2)(T-T0)P^2 + (b/4)P^4 + (c/6)P^6 - E P
# At b = 0, E = 0 the excess heat capacity just below T0 is
#   C = a^(3/2) T / (4 sqrt(c) sqrt(T0-T)),
# whereas b > 0 gives a finite step a^2 T0/(2b).
# P polarization, E field, T temperature, tau = T0-T.
# SI units inside; C is per volume at fixed stress and fixed field.
# Reference values come from minimizing g and differencing its minimum.
import numpy as np
import mpmath as mp
import sympy as sp
from scipy.integrate import quad
from scipy.special import gamma
from scipy.constants import k as k_B, epsilon_0

mp.mp.dps = 50
T0 = 235.0        # K
a = 5.0e5         # J m / (C^2 K)
c = 1.0e10        # J m^9 / C^6
P_GRID = np.concatenate(([0.0], np.geomspace(1e-6, 1.0, 5000)))


def equilibrium(tau, b=0.0, E=0.0, d=0.0, b_slope=0.0):
    """Global minimum over P >= 0: returns P and g.
    d adds (d/8)P^8; b_slope is db/dT."""
    tau = mp.mpf(tau)
    b_now = mp.mpf(b) - mp.mpf(b_slope) * tau

    def energy(P, t, q):
        return (-a*t*P**2/2 + q*P**4/4 + c*P**6/6 + d*P**8/8 - E*P)

    index = int(np.argmin(energy(P_GRID, float(tau), float(b_now))))
    if index == 0:
        return mp.mpf(0), mp.mpf(0)
    P = mp.mpf(float(P_GRID[index]))
    for _ in range(12):
        slope = -a*tau*P + b_now*P**3 + c*P**5 + d*P**7 - E
        curvature = -a*tau + 3*b_now*P**2 + 5*c*P**4 + 7*d*P**6
        P -= slope / curvature
    return P, energy(P, tau, b_now)


def difference_step(tau):
    return mp.mpf(10)**(-8) * (abs(mp.mpf(tau)) if tau != 0 else 1)


def heat_capacity(tau, **terms):
    """-T d2g/dT2 of the minimized free energy."""
    tau = mp.mpf(tau)
    h = difference_step(tau)
    g_minus, g_mid, g_plus = [equilibrium(tau + s*h, **terms)[1]
                              for s in (-1, 0, 1)]
    return float(-(T0 - tau) * (g_plus - 2*g_mid + g_minus) / h**2)


def entropy(tau, **terms):
    """-dg/dT = +dg/dtau of the minimized free energy."""
    tau = mp.mpf(tau)
    h = difference_step(tau)
    return float((equilibrium(tau+h, **terms)[1]
                  - equilibrium(tau-h, **terms)[1]) / (2*h))


def close(x, y, tolerance):
    return abs(float(x) - float(y)) <= tolerance * abs(float(y))


# Inverse-square-root law over seven decades, and its exponent
A = a**1.5 / (4*np.sqrt(c))
for tau in (1e-6, 1e-4, 1e-2, 1.0, 10.0):
    assert close(heat_capacity(tau), A*(T0-tau)/np.sqrt(tau), 1e-10)
    assert close(equilibrium(tau)[0], (a*tau/c)**0.25, 1e-12)
exponent = np.log10(heat_capacity(1e-5) / heat_capacity(1e-6))
assert abs(exponent + 0.5) < 1e-6
assert equilibrium(-1e-3)[0] == 0 and heat_capacity(-1e-3) == 0

# Positive quartic coefficient: finite step and crossover
b_second = 1.0e8  # J m^5 / C^4
step_second = a**2*T0/(2*b_second)
crossover_second = b_second**2/(4*a*c)
assert close(heat_capacity(1e-6, b=b_second), step_second, 1e-5)
for tau in (0.01, 0.1, 1.0, 10.0):
    formula = a**2*(T0-tau)/(2*np.sqrt(b_second**2+4*a*c*tau))
    assert close(heat_capacity(tau, b=b_second), formula, 1e-10)

# Pressure error of either sign; rough sensitivity of b to pressure
b_per_GPa = 1.0e9
pressure_error_GPa = 0.01
b_error = b_per_GPa*pressure_error_GPa
step_error = a**2*T0/(2*b_error)
crossover_error = b_error**2/(4*a*c)
assert close(heat_capacity(1e-7, b=b_error), step_error, 1e-4)

# Negative quartic coefficient: first-order transition
shift = 3*b_error**2/(16*a*c)
tau_below, tau_above = -0.999*shift, -1.001*shift
P_jump = equilibrium(tau_below, b=-b_error)[0]
assert P_jump > 0 and equilibrium(tau_above, b=-b_error)[0] == 0
assert close(P_jump**2, 3*b_error/(4*c), 2e-3)
C_first = a**2*(T0+shift)/b_error
assert close(heat_capacity(tau_below, b=-b_error), C_first, 3e-3)
latent = (T0+shift)*a/2*3*b_error/(4*c)
latent_numeric = -(T0+shift)*entropy(tau_below, b=-b_error)
assert close(latent_numeric, latent, 2e-3)

# Integrated heat and entropy over the last kelvin at b = 0
nodes, weights = np.polynomial.legendre.leggauss(8)
roots_tau = (nodes+1)/2
C_nodes = np.array([heat_capacity(s*s) for s in roots_tau])
heat_last = float(np.sum(weights*roots_tau*C_nodes))
entropy_last = float(np.sum(weights*roots_tau*C_nodes
                            / (T0-roots_tau**2)))
assert close(heat_last, 2*A*(T0-1/3), 1e-9)
assert close(entropy_last, -entropy(1.0), 1e-9)
assert close(entropy_last, a/2*np.sqrt(a/c), 1e-9)
assert abs(entropy(1e-10)) < 1e-4*entropy_last

# Temperature-dependent b and an eighth-order term
b_slope = 2.5e6   # J m^5 / (C^4 K), rough scale
P_scale = 0.5     # C/m^2, assumed
d = c/P_scale**2
small = 1e-6
C_small = heat_capacity(small)
change_b = heat_capacity(small, b_slope=b_slope) - C_small
change_d = heat_capacity(small, d=d) - C_small
assert close(change_b, T0*a*b_slope/(2*c), 1e-3)
assert close(change_d, -T0*d*a**2/(4*c**2), 1e-3)
C_one = heat_capacity(1.0)
percent_b = 100*(heat_capacity(1.0, b_slope=b_slope)/C_one-1)
percent_d = 100*(heat_capacity(1.0, d=d)/C_one-1)

# Electric field rounds the divergence
field_results = []
for E in (1.0e2, 1.0e5):
    C_field = heat_capacity(0, E=E)
    assert close(C_field, a**2*T0/(5*c**0.6*E**0.4), 1e-9)
    P_field = float(equilibrium(0, E=E)[0])
    field_results.append((E/1e5, C_field/1e6, c*P_field**4/a))

# Gaussian spread of local transition temperatures
spread = 0.1      # K, standard deviation, assumed
average = quad(lambda s: 2*np.exp(-s**4/(2*spread**2))
               / (spread*np.sqrt(2*np.pi)), 0, 2)[0]
closed_average = ((2*spread**2)**0.25*gamma(0.25)
                  / (2*spread*np.sqrt(2*np.pi)))
assert close(average, closed_average, 1e-8)
C_spread = A*T0*average

# Clamping: eliminate strain from the coupled energy
b_clamp_s, M_s, Q_s, x_s, P_s = sp.symbols('b_clamp M Q x P', positive=True)
coupled = b_clamp_s*P_s**4/4 + M_s*x_s**2/2 - M_s*Q_s*x_s*P_s**2
x_free = sp.solve(sp.diff(coupled, x_s), x_s)[0]
b_free_s = 4*sp.expand(coupled.subs(x_s, x_free)).coeff(P_s, 4)
assert sp.simplify(b_clamp_s - b_free_s - 2*M_s*Q_s**2) == 0
stiffness, electrostriction = 3.0e10, 0.1  # Pa, m^4/C^2; rough
b_clamped = 2*stiffness*electrostriction**2
step_clamped = a**2*T0/(2*b_clamped)
crossover_clamped = b_clamped**2/(4*a*c)
assert close(heat_capacity(1e-5, b=b_clamped), step_clamped, 1e-5)

# Gaussian fluctuations, evaluated one kelvin below T0
gradient = 1.0e-10       # J m^3/C^2, rough
eps_background = 10.0    # rough
P_mid = equilibrium(1.0)[0]
dP = mp.mpf('1e-12')


def inverse_response(P):
    return -a*P + c*P**5


stiff = float((inverse_response(P_mid+dP)
               - inverse_response(P_mid-dP))/(2*dP))
assert close(stiff, 4*a, 1e-9)
dipolar = 1/(epsilon_0*eps_background)
kappa = dipolar/stiff


def radial(mu, strength):
    return quad(lambda q: q*q/(1+q*q+strength*mu*mu)**2,
                0, np.inf, epsabs=1e-11, epsrel=1e-9)[0]


T_one = T0-1.0
# dr/dT = -4a, with r the longitudinal stiffness
prefactor = (k_B*T_one**2/2*(4*a)**2
             / (2*np.pi**2*gradient**1.5*np.sqrt(stiff)))
fluct_short = prefactor*radial(0.0, 0.0)
angular = quad(lambda mu: radial(mu, kappa), 0, 1,
               points=[0.02, 0.1], epsrel=1e-7)[0]
fluct_dipolar = prefactor*angular
ratio_short = fluct_short/C_one
ratio_dipolar = fluct_dipolar/C_one
assert close(ratio_short,
             2*k_B*T_one*np.sqrt(c)/(np.pi*gradient**1.5), 1e-6)
assert close(fluct_dipolar/fluct_short,
             np.arcsinh(np.sqrt(kappa))/np.sqrt(kappa), 1e-5)

# Classical lattice background: three atoms in a rough cell volume
volume_nm3 = 0.09
C_lattice = 3*3*k_B/(volume_nm3*1e-27)
tau_equal = (A*T0/C_lattice)**2

print("MODEL INPUTS (rough regime of SbSI under pressure)")
print(f"T0 = {T0:.1f} K")
print(f"a = {a:.2e} J m/(C^2 K)")
print(f"c = {c:.2e} J m^9/C^6")
print(f"comparison b = {b_second:.2e} J m^5/C^4")
print("RESULTS: C is the excess heat capacity")
print(f"A = {A:.4e} J/(m^3 K^1.5), where C = A T/sqrt(T0-T)")
print(f"fitted exponent of C near T0 = {exponent:.6f}")
print("T0-T (K) | P (uC/cm2) | C, b=0 | C, b>0 (J/(cm3 K))")
for tau in (10.0, 1.0, 0.1, 0.01):
    P_value = 100*float(equilibrium(tau)[0])
    C_zero = heat_capacity(tau)/1e6
    C_positive = heat_capacity(tau, b=b_second)/1e6
    print(f"{tau:8.2f} | {P_value:8.3f} | {C_zero:.4f} | {C_positive:.4f}")
print(f"step for comparison b = {step_second/1e6:.4f} J/(cm3 K)")
print(f"crossover for comparison b = {crossover_second:.3f} K")
print(f"entropy gained in last 1 K = {entropy_last/1e6:.5f} J/(cm3 K)")
print(f"excess heat in last 1 K = {heat_last/1e6:.4f} J/cm3")
print("NEGLECTED EFFECTS (rough or assumed inputs)")
print(f"lattice: cell volume = {volume_nm3:.2f} nm3, 3 atoms")
print(f"lattice C = {C_lattice/1e6:.3f} J/(cm3 K)")
print(f"anomaly equals lattice C at T0-T = {tau_equal:.4f} K")
print(f"db/dp = {b_per_GPa:.1e} J m^5/(C^4 GPa)")
print(f"pressure error = {pressure_error_GPa*1000:.0f} MPa")
print(f"resulting |b| = {b_error:.1e} J m^5/C^4")
print(f"b>0: C step = {step_error/1e6:.3f} J/(cm3 K)")
print(f"b>0: crossover = {crossover_error*1000:.2f} mK")
print(f"b<0: Tc-T0 = {shift*1000:.3f} mK")
print(f"b<0: C just below Tc = {C_first/1e6:.3f} J/(cm3 K)")
print(f"b<0: latent heat = {latent/1e6:.4f} J/cm3")
for E_kVcm, C_value, width in field_results:
    print(f"E={E_kVcm:.3f} kV/cm: C(T0)={C_value:.4f} J/(cm3 K)")
    print(f"  rounding width = {width:.4f} K")
print(f"T0 spread (std. dev.) = {spread:.2f} K")
print(f"C at mean T0 with spread = {C_spread/1e6:.4f} J/(cm3 K)")
print(f"db/dT = {b_slope:.2e} J m^5/(C^4 K)")
print(f"its change of C at T0-1 K = {percent_b:.2f} %")
print(f"P^8 scale sqrt(c/d) = {100*P_scale:.0f} uC/cm2")
print(f"its change of C at T0-1 K = {percent_d:.2f} %")
print(f"clamping: M = {stiffness/1e9:.0f} GPa")
print(f"clamping: Q = {electrostriction:.2f} m^4/C^2")
print(f"clamped b = {b_clamped:.2e} J m^5/C^4")
print(f"clamped C step = {step_clamped/1e6:.4f} J/(cm3 K)")
print(f"clamped crossover = {crossover_clamped:.2f} K")
print(f"gradient coefficient = {gradient:.1e} J m^3/C^2")
print(f"background permittivity = {eps_background:.0f} (relative)")
print(f"short-range fluctuation/Landau C = {100*ratio_short:.2f} %")
print(f"dipolar fluctuation/Landau C, T0-1 K = {100*ratio_dipolar:.2f} %")
print("ALL CHECKS PASSED")
```

Running it gives:

```
MODEL INPUTS (rough regime of SbSI under pressure)
T0 = 235.0 K
a = 5.00e+05 J m/(C^2 K)
c = 1.00e+10 J m^9/C^6
comparison b = 1.00e+08 J m^5/C^4
RESULTS: C is the excess heat capacity
A = 8.8388e+02 J/(m^3 K^1.5), where C = A T/sqrt(T0-T)
fitted exponent of C near T0 = -0.500000
T0-T (K) | P (uC/cm2) | C, b=0 | C, b>0 (J/(cm3 K))
   10.00 |   14.953 | 0.0629 | 0.0614
    1.00 |    8.409 | 0.2068 | 0.1689
    0.10 |    4.729 | 0.6566 | 0.2680
    0.01 |    2.659 | 2.0770 | 0.2908
step for comparison b = 0.2938 J/(cm3 K)
crossover for comparison b = 0.500 K
entropy gained in last 1 K = 0.00177 J/(cm3 K)
excess heat in last 1 K = 0.4148 J/cm3
NEGLECTED EFFECTS (rough or assumed inputs)
lattice: cell volume = 0.09 nm3, 3 atoms
lattice C = 1.381 J/(cm3 K)
anomaly equals lattice C at T0-T = 0.0226 K
db/dp = 1.0e+09 J m^5/(C^4 GPa)
pressure error = 10 MPa
resulting |b| = 1.0e+07 J m^5/C^4
b>0: C step = 2.938 J/(cm3 K)
b>0: crossover = 5.00 mK
b<0: Tc-T0 = 3.750 mK
b<0: C just below Tc = 5.875 J/(cm3 K)
b<0: latent heat = 0.0441 J/cm3
E=0.001 kV/cm: C(T0)=1.8622 J/(cm3 K)
  rounding width = 0.0080 K
E=1.000 kV/cm: C(T0)=0.1175 J/(cm3 K)
  rounding width = 2.0000 K
T0 spread (std. dev.) = 0.10 K
C at mean T0 with spread = 0.5649 J/(cm3 K)
db/dT = 2.50e+06 J m^5/(C^4 K)
its change of C at T0-1 K = 7.31 %
P^8 scale sqrt(c/d) = 50 uC/cm2
its change of C at T0-1 K = -2.69 %
clamping: M = 30 GPa
clamping: Q = 0.10 m^4/C^2
clamped b = 6.00e+08 J m^5/C^4
clamped C step = 0.0490 J/(cm3 K)
clamped crossover = 18.00 K
gradient coefficient = 1.0e-10 J m^3/C^2
background permittivity = 10 (relative)
short-range fluctuation/Landau C = 20.57 %
dipolar fluctuation/Landau C, T0-1 K = 1.37 %
ALL CHECKS PASSED
```
